\section*{Damped Newton iteration for the nonlinear Poisson equation in a gated fin}

\section{A gate that pulls on an exponential}

In a fin transistor the gate wraps a thin silicon wall on three sides. Raising the gate potential draws electrons to the silicon surface, and these electrons screen the gate. Their density depends exponentially on the potential that they help to determine. At 300 K a change of $V_T=k_BT/e=25.85$ mV multiplies the density by $e$, while the gate moves by several tenths of a volt. A linearized guess can therefore be wrong by many powers of ten in charge. Two questions follow: does the discretized problem have one solution, and can an iteration be made to reach it from a poor guess?

Consider a cross-section far from source and drain, in equilibrium. The electrostatic potential $\phi$ is measured from the intrinsic level, and both quasi-Fermi potentials are zero. With Boltzmann statistics,
\begin{equation}
n=n_i e^{\phi/V_T},\qquad p=n_i e^{-\phi/V_T}.
\end{equation}
Charge is counted in units of $e$, length in nm and potential in V. Energy per length of fin is then in eV/nm.

\section{One node by hand}

Let one silicon node of area $a$ be coupled by a capacitance per length $c$ to a gate at potential $G$, without doping. Charge balance reads
\begin{equation}
c(\phi-G)+a n_i\left(e^{\phi/V_T}-e^{-\phi/V_T}\right)=0 .
\end{equation}
Divide by $cV_T$ and set $u=\phi/V_T$, $U=G/V_T$, $\beta=an_i/(cV_T)$:
\begin{equation}
g(u)=u-U+2\beta\sinh u=0 .
\end{equation}
This is the derivative of
\begin{equation}
f(u)=\tfrac12(u-U)^2+2\beta\cosh u,\qquad f''=1+2\beta\cosh u>0 .
\end{equation}
The function $f$ is convex and grows at both ends, so it has one minimum and the equation has one root.

For hand arithmetic take $2\beta=1$ and $U=10$; silicon at room temperature has a far smaller $\beta$. Start at $u=0$, where $g=-10$, $f''=2$ and $f=50+1=51$. The Newton step is $\delta=-g/f''=5$, but
\begin{equation}
f(5)=12.5+\cosh 5=12.5+74.2=86.7>51 .
\end{equation}
The full step raises the energy and is rejected. Half the step gives
\begin{equation}
f(2.5)=28.13+6.13=34.26<51,
\end{equation}
which is accepted. At $u=2.5$ we have $g=2.5-10+6.050=-1.450$ and $f''=7.132$, so $\delta=0.203$ and $u=2.703$. The next step is $-0.016$, giving $u=2.687$, which is the root to three decimals.

Had the full step been kept, then at $u=5$ we would have $g=69.2$, $f''=75.2$ and $\delta=-0.92$. Where the electron term dominates, $g\simeq\beta e^u$ and $f''\simeq\beta e^u$, so $\delta\simeq-1$. An overshoot is thus corrected by about one thermal voltage per iteration. Damping avoids part of this slow descent. The energy test rejects a step that raises $f$, but a smaller overshoot can still lower $f$ and pass.

\section{The fin as a network of nodes}

Inside the fin, Gauss's law is $\nabla\cdot(-\varepsilon\nabla\phi)=p-n+N$, where $N$ is the fixed density of donors minus acceptors and $\varepsilon$ is the permittivity divided by $e$. There is no charge in the dielectrics. Electrodes fix $\phi$; the remaining outer boundary carries no normal flux.

On a rectangular mesh, surround each node by a box whose sides lie halfway to its neighbours. The flux from $i$ to $j$ is approximately $c_{ij}(\phi_i-\phi_j)$, with
\begin{equation}
c_{ij}=\frac{1}{d_{ij}}\sum_{\text{face parts}}\varepsilon\,\ell>0 .
\end{equation}
Here $d_{ij}$ is the node distance and $\ell$ the length of a face part lying in one material. If $a_i$ is the silicon area in the box, equating outward flux to charge gives
\begin{equation}
g_i\equiv\sum_j c_{ij}(\phi_i-\phi_j)+a_i(n_i^{\rm e}-p_i-N)=0 .
\label{eq:g}
\end{equation}
The superscript in $n_i^{\rm e}$ separates the electron density at node $i$ from the intrinsic density; below it is dropped, and sums run over nodes.

Equation \eqref{eq:g} is the gradient, with respect to the free potentials, of
\begin{equation}
F=\tfrac12\sum_{\rm edges}c_{ij}(\phi_i-\phi_j)^2+\sum a\left[V_T(n+p)-N\phi\right].
\label{eq:F}
\end{equation}
Indeed, each edge term contributes $c_{ij}(\phi_i-\phi_j)$ to the derivative at $i$, and $dn/d\phi=n/V_T$, $dp/d\phi=-p/V_T$ turn $V_T(n+p)$ into $n-p$. A second derivative gives the Hessian
\begin{equation}
H=K+D,\qquad D_{ii}=a_i(n+p)/V_T\ge0,
\end{equation}
where $K$ is the network matrix on the free nodes. We call $F$ an energy because of its unit. Physically it is minus the grand potential at fixed electrode voltages, so its descent during the iteration is a numerical device, not a relaxation of the fin.

\section{Why there is one solution}

For a change $v$ of the potentials that vanishes on the electrodes,
\begin{equation}
v^TKv=\sum_{\rm edges}c_{ij}(v_i-v_j)^2\ge0 .
\end{equation}
It vanishes only if $v$ is equal at the two ends of every edge. If each free node is connected to an electrode, that common value is zero. So $K$ is positive definite, with smallest eigenvalue $m>0$, and $v^THv\ge m|v|^2$ at every potential. Taylor's formula with remainder then gives
\begin{align}
F(\phi+v)&=F(\phi)+g^Tv+\int_0^1(1-\tau)\,v^TH(\phi+\tau v)v\,d\tau\nonumber\\
&\ge F(\phi)+g^Tv+\tfrac12m|v|^2 .
\label{eq:strong}
\end{align}

Since $g^Tv\ge-|g||v|$, the right side tends to infinity with $|v|$. A continuous function with this growth has a minimum $\phi^*$, where $g=0$: a solution exists. Put $\phi=\phi^*$ in \eqref{eq:strong}: any other potential has energy higher by at least $\frac12m|v|^2$. A second solution would, by the same inequality, also lie strictly below the first, which is impossible. The solution is unique.

The electrode condition can be relaxed. Without any electrode $K$ annihilates a constant, but $n+p\ge2n_i$ keeps $D$ positive on silicon nodes, so a connected floating fin still has one solution. A floating insulator has no such term, and its potential is determined only up to an additive constant.

Constant, unequal quasi-Fermi potentials merely shift the two exponents and leave the convexity intact. The argument does not cover quasi-Fermi potentials solved together with $\phi$, nor a gate material whose stored energy is not convex, as in a ferroelectric model with two polarization states.

\section{The damped iteration}

At a given $\phi$, solve $H\delta=-g$ and define
\begin{equation}
\lambda^2=\delta^TH\delta=-g^T\delta,\qquad
\sigma=\max_{\rm silicon}|\delta_i|/V_T .
\end{equation}
Move to $\phi+t\delta$ and write $s_i=t\delta_i/V_T$. Electrons change by the factor $e^{s}$ and holes by $e^{-s}$. The energy change is
\begin{align}
\Delta F={}&t\,(\text{edge gradient})^T\delta+\tfrac12t^2\delta^TK\delta\nonumber\\
&+\sum a\left[V_Tn(e^s-1)+V_Tp(e^{-s}-1)-Nt\delta\right].
\end{align}
Add and subtract $V_T(n-p)s=(n-p)t\delta$ in the bracket. The terms linear in $\delta$ combine to $tg^T\delta=-t\lambda^2$, leaving
\begin{align}
\Delta F={}&-t\lambda^2+\tfrac12t^2\delta^TK\delta\nonumber\\
&+V_T\sum a\left[n(e^s-1-s)+p(e^{-s}-1+s)\right].
\label{eq:dF}
\end{align}
This form avoids subtracting two nearly equal total energies. The algorithm is:
\begin{enumerate}
\item Compute $g$, $H$ and $\delta$. Set $t=1$.
\item Evaluate \eqref{eq:dF}. While $\Delta F>-\alpha t\lambda^2$, halve $t$. Here $\alpha=0.1$.
\item Replace $\phi$ by $\phi+t\delta$. Stop when the largest component of $\delta$ is below $10^{-9}$ V; otherwise repeat.
\end{enumerate}

\subsection{How small can the step become?}

For $|s|\le1$ the exponential series gives
\begin{equation}
e^s-1-s=s^2\sum_{k\ge2}\frac{s^{k-2}}{k!}\le s^2\sum_{k\ge2}\frac1{k!}=(e-2)s^2,
\label{eq:exp}
\end{equation}
where this $e$ is the base of the logarithm. The left side is nonnegative, and the bound also holds for $-s$. Because $V_Ta(n+p)s^2=t^2D\delta^2$, and $\frac12<e-2$, equation \eqref{eq:dF} gives
\begin{equation}
\Delta F\le-t\lambda^2+(e-2)t^2\lambda^2\le-(3-e)t\lambda^2
\end{equation}
for $t\le1$ and $t\sigma\le1$. Since $3-e=0.28>\alpha$, such a step is accepted. Hence
\begin{equation}
t=1\ \text{ if }\sigma\le1,\qquad t\ge\frac1{2\sigma}\ \text{ if }\sigma>1 .
\label{eq:t}
\end{equation}
The second statement holds because the last rejected trial, $2t$, must have had $2t\sigma>1$, unless $t=1$ was accepted at once.

\subsection{Convergence from every finite start}

The energy falls at each step and is bounded below, so the sum of all $t\lambda^2$ is finite and $t\lambda^2\to0$. The potentials stay in the set $F\le F_{\rm start}$, which is bounded by \eqref{eq:strong}. There $g$ is bounded, and so is $|\delta|\le|g|/m$. Thus $\sigma$ is bounded, \eqref{eq:t} keeps $t$ away from zero, and $\lambda\to0$. Then $m|\delta|^2\le\lambda^2$ gives $\delta\to0$, and since $H$ is bounded on the set, $g=-H\delta\to0$. Finally, integrating $H\ge m$ between $\phi^*$ and $\phi$ gives
\begin{equation}
m|\phi-\phi^*|^2\le g^T(\phi-\phi^*)\le|g||\phi-\phi^*| ,
\end{equation}
so $\phi\to\phi^*$. This is a statement in real arithmetic; on a computer the start must also have representable densities.

The number of steps with $\sigma>\frac12$ can be bounded. If $\frac12<\sigma\le1$, then $t=1$ and $\lambda^2\ge mV_T^2\sigma^2>mV_T^2/4$. If $\sigma>1$, then $t\lambda^2\ge mV_T^2\sigma/2>mV_T^2/2$. Each such step lowers $F$ by at least $\alpha mV_T^2/4$, so their number is at most
\begin{equation}
\frac{4(F_{\rm start}-F^*)}{\alpha mV_T^2}.
\label{eq:count}
\end{equation}

\subsection{The fast end phase}

After a full step with $\sigma\le1$, the linear part of the equation has been solved: $g+K\delta=-D\delta=-a(n+p)s$ node by node. The new residual is therefore
\begin{equation}
g'=a\left[n(e^s-1-s)-p(e^{-s}-1+s)\right],
\end{equation}
and \eqref{eq:exp} gives $|g'|\le(e-2)a(n+p)s^2$. The new diagonal satisfies $D'\ge e^{-\sigma}D$. To bound the new $\lambda'$, use
\begin{equation}
\lambda'^2=g'^TH'^{-1}g'=\max_v(2g'^Tv-v^TH'v)\le\sum_{\rm silicon}\frac{g'^2}{D'} .
\end{equation}
The inequality follows by dropping $v^TKv\ge0$ and maximizing node by node. Inserting the two bounds,
\begin{align}
\lambda'^2&\le(e-2)^2e^\sigma V_T\sum a(n+p)s^4\nonumber\\
&\le(e-2)^2e^\sigma\sigma^2\,\delta^TD\delta
\le(e-2)^2e^\sigma\sigma^2\lambda^2 ,
\end{align}
so that
\begin{equation}
\lambda'\le(e-2)e^{\sigma/2}\sigma\lambda .
\label{eq:quad}
\end{equation}
Since $\sigma\le\lambda/(\sqrt m\,V_T)$, the decrement is eventually squared at each step, up to a constant.

\section{A fin at 0.7 V}

The silicon is 8 nm wide and 30 nm high, covered by 1 nm of SiO$_2$ and 2 nm of HfO$_2$. It stands on 20 nm of buried oxide, in an array of 30 nm pitch. The gate potential is $V_G+0.2$ V and the substrate, treated as an electrode, is at $-0.3$ V. Acceptors number $10^{17}$ cm$^{-3}$. Mirror symmetry leaves half a period to solve; the energies below refer to this half.

On the finest mesh, with 10\,883 unknowns, the first Newton step from zero has $\sigma=34.8$. This is $34.8\times25.85$ mV $=0.90$ V, the gate potential: at the start there are almost no carriers to screen it. The step is halved, as is the second. Then $\sigma$ is 0.99, 0.97, 0.91 and 0.63, the descent by about one $V_T$ seen in the one-node problem. The end is fast: $\lambda$ falls from $5.8\times10^{-4}$ to $9.8\times10^{-7}$ and then to $3.2\times10^{-12}$ (eV/nm)$^{1/2}$. For the first of these reductions, \eqref{eq:quad} with $\sigma=0.0086$ allows
\begin{equation}
0.718\times1.004\times0.0086\times5.8\times10^{-4}=3.6\times10^{-6},
\end{equation}
which is respected. In all there are 10 iterations.

On a coarse mesh of 680 unknowns, $m=6.09\times10^{-3}\,e$/(V nm), and $F$ falls from 24.36 to 0.44 eV/nm. The bound \eqref{eq:count} is
\begin{equation}
\frac{4\times23.92}{0.1\times6.09\times10^{-3}\times(0.02585)^2}=2.35\times10^8,
\end{equation}
against 6 such steps taken. It proves finiteness and is useless as a forecast. Seven starts, uniform or random between $-1$ and $1.5$ V, gave potentials agreeing to about $10^{-15}$ V. The start at $+1.5$ V took 42 iterations; lowering the fin centre from there to 0.51 V in steps of $V_T$ takes about 38.

Damping is not always useful. On the medium mesh from a zero start, damped and undamped iterations both take 13 steps at $V_G=0.5$ V, but 10 and 20 at 0.7 V. Damping thus saves nothing at 0.5 V and half of the steps at 0.7 V. In a purely numerical stress case at $V_G=20$ V, undamped Newton overflows, while the damped iteration converges in 14 steps. The exponent at the gate potential would be $20.2/0.02585\simeq780$, beyond double precision.

\subsection{Is the discretization right?}

Uniqueness of a discrete solution does not make it accurate. Two exact solutions without doping, and with holes negligible, test this. In a film with $\varepsilon\phi''=n$, symmetric about $x=0$,
\begin{equation}
\phi=\phi_0-2V_T\ln\cos kx,\qquad k^2=\frac{n(0)}{2\varepsilon V_T},
\end{equation}
since $\phi''=2V_Tk^2/\cos^2kx$ and $n=n(0)/\cos^2kx$. For 4 nm half-thickness, 1 nm of SiO$_2$ and a gate at 0.9 V, the largest error is 0.33 mV at 0.1 nm spacing and 0.084 mV at 0.05 nm.

In two dimensions, $n=8\varepsilon V_TR^2/(R^2-r^2)^2$ solves the problem, because
\begin{equation}
\nabla^2\ln n=\frac1r\frac{d}{dr}\frac{4r^2}{R^2-r^2}=\frac{8R^2}{(R^2-r^2)^2}=\frac{n}{\varepsilon V_T}.
\end{equation}
On a 4 nm square with $R=8$ nm and exact boundary values, the error falls from 18.7 to 4.8 $\mu$V when the spacing goes from 0.5 to 0.25 nm. Both errors drop nearly fourfold, as for a second-order method.

\subsection{Reading the electron density}

At gate voltages of 0 and 0.1 V the carriers hardly screen, the equation is nearly linear, and three iterations suffice. Between 0 and 0.1 V the electron number rises tenfold per 60.0 mV, close to the limit $V_T\ln10=59.5$ mV for a potential that follows the gate fully.

At 0.7 V, meshes with spacings of 0.5, 0.25 and 0.125 nm across the fin give 3.33, 3.29 and $3.27\times10^7$ electrons per cm of fin. If the differences keep shrinking threefold, about 0.2\,\% of mesh error remains. Divided by the gated perimeter $2\times30+8=68$ nm, the result is
\begin{equation}
\frac{3.27\times10^7\ \mathrm{cm^{-1}}}{6.8\times10^{-6}\ \mathrm{cm}}=4.8\times10^{12}\ \mathrm{cm^{-2}}.
\end{equation}
The potential is 0.51 V at the centre at mid-height, 0.59 V at the sidewall and 0.65 V at the top corner, which the gate faces from two sides. The corner density, $7\times10^{20}$ cm$^{-3}$ (strong refinement near the corner raises it by less than 10\,\%), is about 25 times the effective density of states, $2.7\times10^{19}$ cm$^{-3}$; Boltzmann statistics fail there. They are already inaccurate at the sidewall, where the density is $7\times10^{19}$ cm$^{-3}$.

\section{Beside a real fin}

The dimensions and voltage are rough values chosen to resemble a silicon fin transistor. A real fin may also stand on bulk silicon, and its corners are not perfectly sharp. At fixed gate voltage, Fermi--Dirac statistics lower the electron number by 3.6\,\% on the medium mesh; refinement shifts this by 0.1 to 0.2 percentage points. Confinement matters more. In a cut at mid-height with hard walls and masses 0.92 and 0.19 $m_e$, as for (100) sidewalls, the quantum density is 0.23 of the classical one at the same potential. Many real fins have (110) sidewalls, for which the masses differ. Multiplying the density by $r$ acts like a potential shift $V_T\ln r$, here $-38$ mV. Applied to the gate, this removes 11\,\% of the electrons. This estimate is too low: in a flat film with the same layers, solving for the potential and the quantum density together removes about 21\,\% with hard walls and the (100) masses, and about 25\,\% with the (110) masses. A rigid shift misses that confined electrons sit away from the surface, which weakens their coupling to the gate. Operation at 373 K, with gap and gate offset held fixed, adds about 2.3\,\%; raising the substrate potential by 0.8 V adds 2.6\,\%. The sidewall field in SiO$_2$ is 2.2 MV/cm, below a rough breakdown field of 10 MV/cm. The largest field anywhere in the SiO$_2$ layer rises from 2.9 to 3.3 MV/cm on refinement and has no limit: at a perfectly sharp silicon corner the model field diverges, as $r^{-0.16}$ in the limit of small distance $r$. That exponent belongs to an unscreened dielectric wedge and is reached only well inside the screening length of about 0.15 nm, below an atomic spacing; between 0.05 and 0.2 nm the local exponent runs from about $-0.2$ to $-0.3$. A peak field has meaning only for a rounded corner. A rough tunnelling estimate with assumed barriers and masses gives a gate leakage of $7\times10^{-3}$ A/cm$^2$; changing the assumed mass in HfO$_2$ by about a third moves it by a factor of 3 to 6, so even its order of magnitude is uncertain. Finally, 20 nm of fin holds on average half an acceptor, so continuous doping is a fiction; its mean charge is, however, below 1\,\% of the electron charge. The remaining values are in the numerical output.

\section*{Values computed for the example and the checks}
\begin{verbatim}
fin width, height: 8, 30 nm; pitch 30 nm
SiO2, HfO2, buried oxide: 1, 2, 20 nm
relative permittivity Si, SiO2, HfO2: 11.7, 3.9, 20.0
acceptors: 1.0e+17 cm^-3; gap 1.12 eV; Nv 1.8e+19 cm^-3
gate offset, back potential: 0.2, -0.3 V
masses: 0.92, 0.19 m_e; alpha = 0.1
kT/e at 300 K: 25.852 mV
Nc, n_i: 2.744e+19, 8.694e+09 cm^-3
film test, max error at h, h/2: 0.3269, 0.0835 mV
Liouville test, same: 18.6546, 4.7686 uV
coarse mesh: 680 unknowns; fine: 10883
smallest eigenvalue of K, coarse: 6.094e-03 e/(V nm)
F at zero start, at solution: 24.35690, 0.43538 eV/nm
spread of solutions from 7 starts: 2.2e-15 V
iterations from -1 V, +1.5 V: 26, 42
iterations from random starts: [39, 39, 40, 38]
steps with sigma > 1/2: 6; proven bound 2.3e+08
20 V stress: damped 14 iterations; undamped overflows
Newton history, fine mesh, V_G = 0.7 V, 10 iterations
  k, sigma, t, lambda in (eV/nm)^(1/2)
  1, 3.477e+01, 0.50000, 1.393e+01
  2, 1.570e+01, 0.50000, 6.949e+00
  3, 9.932e-01, 1.00000, 3.516e+00
  4, 9.742e-01, 1.00000, 4.025e-01
  5, 9.055e-01, 1.00000, 2.039e-01
  6, 6.276e-01, 1.00000, 7.811e-02
  7, 1.763e-01, 1.00000, 1.475e-02
  8, 8.572e-03, 1.00000, 5.808e-04
  9, 1.704e-05, 1.00000, 9.766e-07
  10, 6.370e-11, 1.00000, 3.182e-12
V_G (V), electrons (cm^-1), damped, undamped iterations; medium mesh
  0.0, 3.5240e+01, 3, 3
  0.1, 1.6374e+03, 3, 3
  0.3, 1.6221e+06, 6, 6
  0.5, 1.4720e+07, 13, 13
  0.7, 3.2866e+07, 10, 20
swing 0 to 0.1 V: 59.98; kT ln10/e: 59.53 mV/decade
electrons, coarse, medium, fine: 3.3278e+07, 3.2866e+07, 3.2729e+07 cm^-1
fine mesh, electrons per gated perimeter: 4.813e+12 cm^-2
potential centre, sidewall, top corner: 0.5136, 0.5902, 0.6489 V
density at these points: 3.694e+18, 7.147e+19, 6.918e+20 cm^-3
Fermi-Dirac change of electrons: -3.63 %
ground level above band minimum: 74.2, 100.3 meV
quantum/classical density at fixed potential: 0.2272
equal gate shift: 38.3 mV; electrons -11.09 %
373 K: 2.34 %; back potential +0.8 V: 2.56 %
sidewall field SiO2, HfO2: 2.229, 0.435 MV/cm
peak SiO2 field, medium, fine: 2.86, 3.32 MV/cm
barriers SiO2, HfO2: 3.1, 1.5 eV; masses 0.5, 0.17 m_e
WKB transmission: 4.8e-10; gate leakage 6.6e-03 A/cm2
acceptors in 20 nm of fin: 0.48
\end{verbatim}
